**Sign change of the effective correlation energy under a point-charge correction**

For a defect with charges 2+, 1+ and 0 in one supercell, the program examines U_corr = U_raw + 2C, where U = E(2+) + E(0) − 2E(1+), E(q) is the formation energy and C is the correction of the singly charged cell. It asserts that the Madelung constant from a sum over neutral cubes agrees with an Ewald sum. It also computes periodic and isolated Gaussian charges and asserts that adding 2C to the periodic U recovers the isolated U up to the predicted finite-width term. A scan of the Fermi level asserts that 1+ is never the ground state for trial values of C below 0.15 eV, and is the ground state over some range for trial values above it. For a dielectric constant of 10 and a cubic cell with a 1.0 nm edge, the output gives C = 0.204 eV and moves U from −0.30 to +0.109 eV. The raw U of the same model defect changes sign by itself at a cell edge of 3.76 nm. The program also sizes the effects of charge width, anisotropy, potential alignment and the choice of dielectric constant. For tunnelling between images it computes only a decay scale, depth × exp(−κL) = 0.011 eV, and not the effect on U. The actual level shifts can be about ten times larger or more, which is comparable to the corrected U.

## Numerical verification

```python
"""
Result under test: for a defect with charges 2+, 1+ and 0 in one supercell,
    U_corr = U_raw + 2 C,   U = E(2+) + E(0) - 2 E(1+),
so U_raw = -0.30 eV turns positive once C exceeds 0.15 eV.
C     : point-charge correction of the singly charged cell (eV)
        C = alpha * e^2 / (8 pi eps0 * eps * L)
alpha : Madelung constant of a simple cubic array in a uniform background
eps   : relative dielectric constant;  L : cubic cell edge (nm)
E(q)  : formation energy with the Fermi level at the valence band edge (eV)
Lengths are in nm and energies in eV throughout.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import erf, erfc

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm
KT = sc.k * 300.0 / sc.e                            # eV at 300 K


def lattice_points(nmax):
    """Nonzero integer triples with components from -nmax to nmax."""
    n = np.arange(-nmax, nmax + 1)
    pts = np.array(np.meshgrid(n, n, n, indexing="ij")).reshape(3, -1).T
    return pts[np.any(pts != 0, axis=1)].astype(float)


def ewald_correction(eps_diag, length, split=1.0):
    """C for a diagonal dielectric tensor, from an Ewald sum."""
    eps = np.asarray(eps_diag, dtype=float)
    det, volume = np.prod(eps), length**3
    eta = split * np.sqrt(np.pi * eps.mean()) / length
    pts = lattice_points(6)
    g_eps_g = ((2 * np.pi * pts / length)**2 * eps).sum(axis=1)
    dist = np.sqrt(((pts * length)**2 / eps).sum(axis=1))
    v = (4 * np.pi / volume * np.exp(-g_eps_g / (4 * eta**2)) / g_eps_g).sum()
    v += (erfc(eta * dist) / (np.sqrt(det) * dist)).sum()
    v -= 2 * eta / np.sqrt(np.pi * det) + np.pi / (volume * eta**2)
    return -0.5 * COULOMB * v


def periodic_gaussian(q, width, eps, length):
    """Energy per cell of periodic Gaussian charges in a background."""
    g2 = ((2 * np.pi * lattice_points(26) / length)**2).sum(axis=1)
    total = (np.exp(-g2 * width**2) / g2).sum()
    return COULOMB * q**2 * 2 * np.pi / (eps * length**3) * total


def isolated_gaussian(q, width, eps):
    """Half the integral of density times potential for one Gaussian."""
    norm = (2 * np.pi * width**2)**-1.5

    def integrand(r):
        return (4 * np.pi * r * norm * np.exp(-r**2 / (2 * width**2))
                * erf(r / (np.sqrt(2) * width)))
    value = quad(integrand, 0, 12 * width, epsabs=1e-12, epsrel=1e-11)[0]
    return 0.5 * COULOMB * q**2 * value / eps


def correlation_energy(e0, e1, e2):
    return e2 + e0 - 2 * e1


# Inputs of the worked example (round model values)
eps, length = 10.0, 1.0
raw = np.array([6.00, 3.15, 0.00])                  # charges 0, 1+, 2+
charges = np.array([0, 1, 2])
u_raw = correlation_energy(*raw)

# Madelung constant from neutral cubes, without any Ewald splitting
half = 20
face = dblquad(lambda y, x: 1 / np.sqrt(1 + x*x + y*y), -1, 1, -1, 1)[0]
cube_integral = 0.75 * face                         # of 1/r over a unit cube
image_sum = (1 / np.linalg.norm(lattice_points(half), axis=1)).sum()
site_potential = image_sum - cube_integral * (2 * half + 1)**2
mean_potential = np.pi / 6
alpha = mean_potential - site_potential
alpha_ewald = 2 * ewald_correction([1, 1, 1], 1.0) / COULOMB
# the finite cluster of cubes leaves an error of order 1/half^2 times 0.01
assert abs(alpha - alpha_ewald) < 1e-4
assert abs(ewald_correction([9.5, 9.5, 11], 1.0, 0.9)
           - ewald_correction([9.5, 9.5, 11], 1.0, 1.1)) < 1e-9

c_point = alpha_ewald * COULOMB / (2 * eps * length)
assert abs(c_point - ewald_correction([eps] * 3, length)) < 1e-9

# Corrected periodic energies must return the isolated correlation energy
w1, w2 = 0.05, 0.04                                 # widths for 1+ and 2+
u_periodic = correlation_energy(0.0, periodic_gaussian(1, w1, eps, length),
                                periodic_gaussian(2, w2, eps, length))
u_isolated = correlation_energy(0.0, isolated_gaussian(1, w1, eps),
                                isolated_gaussian(2, w2, eps))
width_term = (2 * np.pi * COULOMB / (eps * length**3)
              * (4 * w2**2 - 2 * w1**2))
gap_left = u_periodic + 2 * c_point - u_isolated
assert abs(gap_left - width_term) < 1e-6
assert abs(gap_left) < 0.03 * 2 * c_point

# Is 1+ ever the lowest state?  Scan the Fermi level on both sides of 0.15 eV
fermi = np.arange(0.0, 6.0, 0.0003)


def singly_charged_is_stable(c):
    energies = (raw + charges**2 * c)[:, None] + charges[:, None] * fermi
    # the formation energy of charge q rises as q times the Fermi level
    return bool(np.any(np.argmin(energies, axis=0) == 1))


# Formation energies fall towards 2+ at low Fermi level, so levels lie in range
for trial in (0.05, 0.149):
    assert not singly_charged_is_stable(trial)
for trial in (0.151, 0.25):
    assert singly_charged_is_stable(trial)

corrected = raw + charges**2 * c_point
u_corr = correlation_energy(*corrected)
assert u_raw < 0 < u_corr
c_threshold = brentq(
    lambda c: correlation_energy(*(raw + charges**2 * c)), 0, 1)
assert abs(c_threshold - 0.15) < 1e-9


def levels(e):
    return e[1] - e[2], e[0] - e[1]


def share_singly_charged(e):
    """Boltzmann share of 1+ midway between the levels, spin weight 2."""
    mid = 0.5 * (e[0] - e[2])
    x = e + charges * mid
    weights = np.array([1, 2, 1]) * np.exp(-(x - x.min()) / KT)
    return weights[1] / weights.sum()


share_raw, share_corr = share_singly_charged(raw), share_singly_charged(corrected)
for share, u in ((share_raw, u_raw), (share_corr, u_corr)):
    assert abs(share - 1 / (1 + np.exp(-u / (2 * KT)))) < 1e-9

# Raw U of the same defect in larger cells
def raw_u_in_cell(edge):
    return u_corr - 2 * ewald_correction([eps] * 3, edge)


edge_zero = brentq(raw_u_in_cell, 1.0, 20.0)
assert abs(edge_zero - alpha_ewald * COULOMB / (eps * u_corr)) < 1e-6

# Sizes of neglected effects; for tunnelling only a scale, not a change of U
width = 0.10
true_c = (isolated_gaussian(1, width, eps)
          - periodic_gaussian(1, width, eps, length))
du_width = 2 * (true_c - c_point)
assert abs(du_width + 4 * np.pi * COULOMB * width**2
           / (eps * length**3)) < 1e-6
eps_tensor = [9.5, 9.5, 11.0]
du_aniso = 2 * (ewald_correction(eps_tensor, length) - c_point)
mass, depth = 0.4, 3.0
kappa = np.sqrt(2 * mass * sc.m_e * depth * sc.e) / sc.hbar * 1e-9
tunnel = depth * np.exp(-kappa * length)
eps_electronic = 3.0
c_electronic = ewald_correction([eps_electronic] * 3, length)
align_limit = u_corr / 2
shifted = corrected + charges * np.array([0, 0, -align_limit])
assert abs(correlation_energy(*shifted)) < 1e-9
common = corrected + charges * 0.2
assert abs(correlation_energy(*common) - u_corr) < 1e-9

print(f"dielectric constant (static, rough): {eps:.1f}")
print(f"cell edge L: {length:.2f} nm")
print(f"raw E(0), E(1+), E(2+): {raw[0]:.2f}, {raw[1]:.2f}, {raw[2]:.2f} eV")
print(f"raw U: {u_raw:.2f} eV")
print(f"threshold of C: {c_threshold:.3f} eV")
print(f"e^2/(4 pi eps0): {COULOMB:.5f} eV nm")
print(f"integral of 1/r over unit cube: {cube_integral:.5f}")
print(f"site potential, neutral cubes (units 1/L): {site_potential:.5f}")
print(f"mean potential pi/6 (units 1/L): {mean_potential:.5f}")
print(f"alpha from neutral cubes: {alpha:.5f}")
print(f"alpha from Ewald sum: {alpha_ewald:.5f}")
print(f"C, singly charged: {c_point:.4f} eV")
print(f"4C, doubly charged: {4 * c_point:.4f} eV")
print(f"corrected E(0), E(1+), E(2+): {corrected[0]:.4f}, "
      f"{corrected[1]:.4f}, {corrected[2]:.4f} eV")
print("raw levels (2+/1+), (1+/0): %.3f, %.3f eV" % levels(raw))
print("corrected levels (2+/1+), (1+/0): %.3f, %.3f eV" % levels(corrected))
print(f"corrected U: {u_corr:.4f} eV")
print(f"critical eps*L at C = threshold: "
      f"{alpha_ewald * COULOMB / (2 * c_threshold):.2f} nm")
print(f"fall of C that undoes the sign change: "
      f"{100 * (1 - c_threshold / c_point):.1f} percent")
print(f"kT at 300 K: {KT:.4f} eV")
print(f"share of 1+ midway, raw: {100 * share_raw:.2f} percent")
print(f"share of 1+ midway, corrected: {100 * share_corr:.1f} percent")
for edge in (1.0, 2.0, 3.0, 4.0):
    print(f"raw U of same defect at L = {edge:.1f} nm: "
          f"{raw_u_in_cell(edge):.4f} eV")
print(f"L where raw U changes sign: {edge_zero:.2f} nm")
print(f"Gaussian test widths 1+, 2+: {w1:.2f}, {w2:.2f} nm")
print(f"Gaussian test, periodic U: {u_periodic:.4f} eV")
print(f"Gaussian test, periodic U + 2C: {u_periodic + 2 * c_point:.4f} eV")
print(f"Gaussian test, isolated U: {u_isolated:.4f} eV")
print(f"change of U, charge width {width:.2f} nm: {du_width:.4f} eV")
print(f"dielectric tensor tried: {eps_tensor}")
print(f"change of U, anisotropy: {du_aniso:.5f} eV")
print(f"tunnelling inputs: mass {mass:.1f} m_e, depth {depth:.1f} eV")
print(f"decay constant: {kappa:.2f} 1/nm")
print(f"tunnelling scale between images: {tunnel:.4f} eV")
print(f"alignment difference that undoes sign: {align_limit:.4f} V")
print(f"electronic dielectric constant (rough): {eps_electronic:.1f}")
print(f"C with electronic constant: {c_electronic:.3f} eV")
print(f"U with electronic constant: {u_raw + 2 * c_electronic:.3f} eV")
print("no test failed")
```

It prints:

```
dielectric constant (static, rough): 10.0
cell edge L: 1.00 nm
raw E(0), E(1+), E(2+): 6.00, 3.15, 0.00 eV
raw U: -0.30 eV
threshold of C: 0.150 eV
e^2/(4 pi eps0): 1.43996 eV nm
integral of 1/r over unit cube: 2.38008
site potential, neutral cubes (units 1/L): -2.31371
mean potential pi/6 (units 1/L): 0.52360
alpha from neutral cubes: 2.83731
alpha from Ewald sum: 2.83730
C, singly charged: 0.2043 eV
4C, doubly charged: 0.8171 eV
corrected E(0), E(1+), E(2+): 6.0000, 3.3543, 0.8171 eV
raw levels (2+/1+), (1+/0): 3.150, 2.850 eV
corrected levels (2+/1+), (1+/0): 2.537, 2.646 eV
corrected U: 0.1086 eV
critical eps*L at C = threshold: 13.62 nm
fall of C that undoes the sign change: 26.6 percent
kT at 300 K: 0.0259 eV
share of 1+ midway, raw: 0.30 percent
share of 1+ midway, corrected: 89.1 percent
raw U of same defect at L = 1.0 nm: -0.3000 eV
raw U of same defect at L = 2.0 nm: -0.0957 eV
raw U of same defect at L = 3.0 nm: -0.0276 eV
raw U of same defect at L = 4.0 nm: 0.0064 eV
L where raw U changes sign: 3.76 nm
Gaussian test widths 1+, 2+: 0.05, 0.04 nm
Gaussian test, periodic U: 2.0299 eV
Gaussian test, periodic U + 2C: 2.4385 eV
Gaussian test, isolated U: 2.4372 eV
change of U, charge width 0.10 nm: -0.0181 eV
dielectric tensor tried: [9.5, 9.5, 11.0]
change of U, anisotropy: 0.00025 eV
tunnelling inputs: mass 0.4 m_e, depth 3.0 eV
decay constant: 5.61 1/nm
tunnelling scale between images: 0.0110 eV
alignment difference that undoes sign: 0.0543 V
electronic dielectric constant (rough): 3.0
C with electronic constant: 0.681 eV
U with electronic constant: 1.062 eV
no test failed
```
